# Valley shifts in silicon under biaxial tension on (001)

## Problem

A thin silicon film forms the channel under a high-k gate stack. It has a (001) surface and is stretched equally along [100] and [010], with strain $e=0.75$ percent in each direction. There is no in-plane shear, and the surface is free to move along [001]. Silicon has six equivalent conduction valleys: two on the $\pm[001]$ axis, called twofold here, and four on the in-plane axes, called fourfold.

Use the shear deformation potential $\Xi_u=9.2$ eV and the rough elastic constants $C_{11}=166$ GPa and $C_{12}=64$ GPa. Tensile strain is positive.

(a) Find the strain along the film normal.

(b) Find the first-order energy shift of each kind of valley relative to the average of all six.

(c) Evaluate these shifts and the splitting between the two kinds of valley.

(d) Decide what the answer says about the electron barrier to the gate oxide, and estimate how electrons at 300 K and a surface field of 0.5 MV/cm modify the picture.

## Solution

### (a) Strain along the normal

Let $x,y,z$ be the cubic axes, with $z$ along the film normal. The in-plane strains are $\varepsilon_{xx}=\varepsilon_{yy}=e$. The normal strain $\varepsilon_{zz}$ is not imposed, so it must follow from mechanical equilibrium.

For a cubic crystal strained along its axes, the elastic energy per volume is

$$
U=\tfrac12 C_{11}(\varepsilon_{xx}^2+\varepsilon_{yy}^2+\varepsilon_{zz}^2)
+C_{12}(\varepsilon_{xx}\varepsilon_{yy}+\varepsilon_{yy}\varepsilon_{zz}+\varepsilon_{zz}\varepsilon_{xx}).
$$

Inserting the two fixed strains gives

$$
U=C_{11}e^2+\tfrac12C_{11}\varepsilon_{zz}^2+C_{12}e^2+2C_{12}e\,\varepsilon_{zz}.
$$

The free surface carries no normal stress, so $\partial U/\partial\varepsilon_{zz}=0$:

$$
C_{11}\varepsilon_{zz}+2C_{12}e=0,
\qquad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}e .
$$

The shears $\varepsilon_{xz}$ and $\varepsilon_{yz}$ are also free. They enter the energy of a cubic crystal only through their squares, with a positive coefficient, so they vanish at the minimum.

With the given constants, $2C_{12}/C_{11}=128/166=0.771$, and therefore

$$
\varepsilon_{zz}=-0.771\times0.75\ \text{percent}=-0.578\ \text{percent}.
$$

The film becomes thinner as it is stretched. The stress that holds it in this state is

$$
\sigma_{xx}=C_{11}e+C_{12}e+C_{12}\varepsilon_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e=1.35\ \text{GPa}.
$$

### (b) Shifts of the valleys

**The form of the strain law.** Consider the valley along $+z$. To first order, its energy shift is a linear combination of the six strain components. Symmetry restricts the coefficients.

A quarter turn about $z$, combined in the diamond structure with a translation, leaves this valley in place. It exchanges $\varepsilon_{xx}$ and $\varepsilon_{yy}$, so these two must have the same coefficient. It changes the sign of $\varepsilon_{xy}$, whose coefficient must therefore vanish. Two successive quarter turns reverse $\varepsilon_{xz}$ and $\varepsilon_{yz}$, so their coefficients vanish as well. What remains is

$$
\delta E_z=A(\varepsilon_{xx}+\varepsilon_{yy})+B\varepsilon_{zz}.
$$

Define $\Xi_d=A$ and $\Xi_u=B-A$, and let $\theta=\varepsilon_{xx}+\varepsilon_{yy}+\varepsilon_{zz}$ be the relative volume change to first order. Then

$$
\delta E_z=\Xi_d\,\theta+\Xi_u\,\varepsilon_{zz}.
$$

The valley minimum may also move along its axis in wave-vector space. This does not alter the first-order result: the energy is stationary at the minimum, so a displacement proportional to strain changes the energy only in second order.

The valley along $-z$ has the same energy by time reversal. Relabelling the axes gives the other valleys:

$$
\delta E_x=\Xi_d\,\theta+\Xi_u\,\varepsilon_{xx},
\qquad
\delta E_y=\Xi_d\,\theta+\Xi_u\,\varepsilon_{yy}.
$$

In this film $\varepsilon_{xx}=\varepsilon_{yy}=e$, so all four in-plane valleys shift together.

**Removing the common shift.** The average must count each valley once. The $z$ axis contributes two valleys and the in-plane axes contribute four:

$$
\begin{aligned}
\delta\bar E&=\frac{2\,\delta E_z+4\,\delta E_x}{6}\\
&=\Xi_d\theta+\Xi_u\frac{\varepsilon_{zz}+2e}{3}\\
&=\left(\Xi_d+\frac{\Xi_u}{3}\right)\theta .
\end{aligned}
$$

The last line uses $\theta=2e+\varepsilon_{zz}$. The average thus responds to the volume change alone at this order. Subtracting it from the twofold shift gives

$$
\begin{aligned}
\delta E_z-\delta\bar E
&=\Xi_u\left(\varepsilon_{zz}-\frac{\varepsilon_{zz}+2e}{3}\right)\\
&=\frac23\,\Xi_u(\varepsilon_{zz}-e).
\end{aligned}
$$

The unknown $\Xi_d$ has cancelled, which is why one deformation potential is enough for this question. For the fourfold valleys,

$$
\delta E_x-\delta\bar E
=\Xi_u\left(e-\frac{\varepsilon_{zz}+2e}{3}\right)
=\frac13\,\Xi_u(e-\varepsilon_{zz}).
$$

Now insert the normal strain from part (a). Since $\varepsilon_{zz}-e=-(1+2C_{12}/C_{11})e$, the twofold valleys lie below the average by

$$
L=\frac23\,\Xi_u\left(1+\frac{2C_{12}}{C_{11}}\right)e .
$$

The fourfold valleys lie above it by $L/2$. The weighted deviations cancel, as they must: $2(-L)+4(L/2)=0$. The splitting is

$$
\Delta=\delta E_x-\delta E_z=\frac32L=\Xi_u(e-\varepsilon_{zz}).
$$

**Limiting cases.** If $C_{12}$ were zero, stretching would cause no thinning and $L$ would be $\tfrac23\Xi_ue$. Elastic stability requires $C_{11}>C_{12}$ and $C_{11}+2C_{12}>0$, so the factor $1+2C_{12}/C_{11}$ lies between 0 and 3. At the lower limit, $\varepsilon_{zz}=e$: the crystal expands equally in all directions and the valleys do not split. At the upper limit, $L=2\Xi_ue$, which would be 0.138 eV for the present strain and deformation potential.

Reversing the strain reverses all the deviations. Under biaxial compression of the same size, the fourfold valleys become the lowest, but they lie only $L/2$ below the average. Tension and compression therefore lower the band edge by different amounts relative to the average, even in this linear theory.

### (c) Numerical values

The strain difference that drives the splitting is

$$
\varepsilon_{zz}-e=-0.578-0.750=-1.328\ \text{percent}.
$$

The twofold shift is then

$$
\delta E_z-\delta\bar E
=\frac23(9.2\ \text{eV})(-0.01328)
=-0.0815\ \text{eV}=-81.5\ \text{meV}.
$$

The twofold valleys lie about 0.08 eV below the average. The fourfold valleys lie 0.041 eV above it, and the splitting is 0.122 eV.

Thinning matters here. Setting $\varepsilon_{zz}=0$ would give a twofold shift of only $-46.0$ meV. The remaining $-35.5$ meV comes from contraction along the axis of the twofold valleys.

The result is proportional to $\Xi_u$, and a change of 1 eV in that potential changes $L$ by 8.9 meV. It is less sensitive to the elastic constants. A 5 percent error in $2C_{12}/C_{11}$ changes the factor $1+0.771$ by about 0.039, which is 2.2 percent of $L$, or 1.8 meV. The third digit of 81.5 meV is thus useful for following the arithmetic, but the inputs do not establish it as a material property.

**A band-structure test of the linear law.** Symmetry fixes the form of the law but does not say how small the strain must be. A model band calculation can test this. It uses the local atomic potential

$$
v(q)=\frac{1+\tanh[(5-q^2)/0.3]}{2}\,
\frac{212\,(q^2-2.23)}{e^{0.606(q^2+1.97)}+1},
$$

where $q$ is in inverse bohr and $v$ in Ry bohr$^3$. The numerical parameters are rounded fitted values. Each Fourier component of the crystal potential is $v(q)$ divided by the volume per atom and multiplied by the diamond structure factor, normalized to one at zero wave vector. The unstrained lattice constant is 0.5431 nm, and the basis holds 137 plane waves. Nonlocal potential terms and spin-orbit coupling are omitted.

For normal strains along the cubic axes, the two atoms in the cell need no extra relative displacement. Three twofold rotations about these axes survive at each atomic site, and no nonzero displacement vector is unchanged by all three. Scaling the atomic positions with the lattice is therefore sufficient.

Small strains of $\pm10^{-4}$ along $z$ alone give $\Xi_u=8.31$ eV in this model. That value was then used to predict the shifts under a different strain, with components $(2,-1.5,-0.5)\times10^{-4}$ and zero trace. The largest of the three shifts was 1662 micro-eV, and the largest error of the predictions was 0.55 micro-eV.

At the full biaxial strain of part (a), the model gives a splitting of 0.1107 eV, against 0.1104 eV from its own linear law. The departure is about 0.3 percent of the linear value. Enlarging the basis from 137 to 411 plane waves lowers the model's $\Xi_u$ by about 0.01 eV and both splittings by about 0.1 meV, while the departure stays at 0.3 percent. Applied to the present $L$, the same fraction would be about 0.3 meV. The fraction depends on the shape of the model potential: changing the cutoff width from 0.3 to values between 0.15 and 0.6 moves the departure between 0.3 and 0.5 percent and the model's $\Xi_u$ between 8.35 and 8.02 eV. The model therefore indicates a departure of a fraction of a percent without fixing its exact size. This estimate covers the response of the bands in this model; it does not include nonlinear elasticity, because $\varepsilon_{zz}$ was held at its linear value. The model's 8.31 eV also differs from the prescribed 9.2 eV, so the calculation supports the sign and form of the law without confirming the given potential.

### (d) From valley shift to gate stack

**The barrier to the oxide.** The electron barrier is the oxide conduction edge minus the silicon conduction edge. Lowering the silicon edge raises this barrier if the oxide edge stays fixed. However, $L$ is measured from the valley average, and strain can move that average relative to the oxide.

From part (a), the volume change is

$$
\theta=2(0.750)-0.578=0.922\ \text{percent}.
$$

Write the shift of the average as $a\theta$, where $a=\Xi_d+\Xi_u/3$ is defined relative to an energy reference shared with the oxide. The change in the barrier is then

$$
\delta\Phi=-(\delta\bar E-L)=L-a\theta,
$$

provided that the oxide edge and the interface dipole do not change. For an assumed coefficient $a=2$ eV, the average rises by 18.4 meV and the barrier grows by $81.5-18.4\approx63$ meV. This value of $a$ sets a scale and is not a determined property of silicon. A lineup calculation needs a value of $a$ tied to the same reference as the oxide edge.

**Occupation at 300 K.** First consider electrons in bulk strained silicon at low density, so that Boltzmann statistics apply. Every valley has the same density-of-states mass if strain leaves the masses unchanged. The population of one valley is then proportional to $e^{-E/k_BT}$, where $E$ is its edge energy. There are twice as many upper valleys as lower ones, so

$$
\frac{N_4}{N_2}=2e^{-\Delta/k_BT},
\qquad
\frac{N_2}{N_2+N_4}=\frac{1}{1+2e^{-\Delta/k_BT}}.
$$

At 300 K, $k_BT=25.85$ meV and $\Delta/k_BT=122.2/25.85=4.73$. The twofold valleys hold 98.3 percent of the electrons, compared with 33.3 percent without strain. A dense inversion layer needs Fermi statistics and the two-dimensional density of states of each subband, so these percentages should not be transferred to it.

**Confinement by the gate field.** At the oxide interface, the gate field confines electrons along $z$. As a simple model, take a hard wall at $z=0$ and a uniform field $F$, so that the potential energy inside the silicon is $eFz$. In this paragraph $e$ is the elementary charge. The envelope function obeys

$$
-\frac{\hbar^2}{2m}\psi''+eFz\,\psi=E\psi,\qquad \psi(0)=0.
$$

Set $z=\ell s$ and choose $\ell$ so that the kinetic and potential scales agree:

$$
\frac{\hbar^2}{2m\ell^2}=eF\ell,
\qquad
\ell=\left(\frac{\hbar^2}{2meF}\right)^{1/3}.
$$

Division by $eF\ell$ leaves $-\psi''+s\psi=\eta\psi$, with $\eta=E/(eF\ell)$ and derivatives taken with respect to $s$. The solution that decays into the silicon is the Airy function $\mathrm{Ai}(s-\eta)$. The wall requires $\mathrm{Ai}(-\eta)=0$, whose smallest positive solution is $\eta=2.338$. Hence

$$
E_1=2.338\left(\frac{\hbar^2}{2m}\right)^{1/3}(eF)^{2/3}.
$$

The mass $m$ is the one for motion along $z$. For the twofold valleys this is the longitudinal mass, roughly 0.92 electron masses. For the fourfold valleys it is the transverse mass, roughly 0.19 electron masses. At the same field of 0.5 MV/cm, the lowest twofold level lies 109.8 meV above its valley edge at the interface. Since $E_1\propto m^{-1/3}$, the fourfold level lies higher above its own edge:

$$
109.8\left(\frac{0.92}{0.19}\right)^{1/3}\text{meV}=185.7\ \text{meV}.
$$

Confinement alone therefore separates the two lowest levels by 75.9 meV, with the twofold level lower. Strain has the same sign. If it shifts the valley edges without changing the masses or the field, the separations add to about 198 meV.

This result answers a different question from part (c). The lowest twofold level lies at $-81.5+109.8=28.3$ meV relative to the strained valley average at the interface. It is above that average even though the bulk twofold edge is below it. At fixed field, however, strain still lowers this level by 81.5 meV relative to the average, because the confinement energy is the same before and after straining in this model.

The classical turning point $E_1/(eF)$ is 2.2 nm for the twofold level and 3.7 nm for the fourfold level, since the field is 0.05 V/nm. The uniform field is itself a limit: it holds when the charge that sustains the field lies much deeper than the wave function. Depletion charge in doped silicon already bends the potential. With no channel electrons, a band bending of 1 V at this surface field spreads over 40 nm and lowers the separation from 76 to about 73 meV; a bending of 0.5 V spreads over 20 nm and gives about 70 meV. Channel electrons can matter more. In strong inversion they screen the field within the depth of the wave function. If they supply half of the 0.5 MV/cm and all occupy the lowest twofold level, a self-consistent electrostatic calculation, with the other half of the field taken as uniform, reduces the confinement separation from 76 to about 54 meV. A film whose thickness is comparable with the turning-point depths needs a second wall in the model. A finite oxide barrier would also let the wave function enter the oxide, which the hard wall excludes. This matters most for the light fourfold mass. For an assumed barrier of 3.1 eV and an oxide mass of 0.5 electron masses, with $\psi$ and $\psi'/m$ continuous at the interface and the field inside the oxide neglected, the uniform-field separation falls from 76 to about 60 meV. A barrier of 3.1 eV describes an SiO$_2$ interfacial layer. A high-k oxide in direct contact usually has a lower barrier; an assumed 1.5 eV gives about 54 meV with the same oxide mass and about 63 meV with an oxide mass of 0.15.

**Comparison with a real channel.** The strain is in the range of a silicon film grown on a relaxed silicon-germanium buffer. With a rough mismatch of 4.2 percent between silicon and germanium and linear interpolation, the required germanium fraction is $0.75/4.2=0.18$. The calculation assumes that the film keeps the buffer's in-plane lattice spacing. If 10 percent of the strain relaxes, $L$ falls by 8.1 meV. In a working transistor the bulk-band assumption fails more seriously: in the uniform-field model above, confinement adds 76 meV to a strain splitting of 122 meV, while screening by the channel electrons and penetration into the oxide each make this addition smaller. Stress applied along [100] alone also breaks the condition $\varepsilon_{xx}=\varepsilon_{yy}$. The four in-plane valleys then split into two pairs, and their shifts have to be found by inserting the actual strains into the expressions for $\delta E_x$ and $\delta E_y$ in part (b).

The numerical output lists most of these estimates, some of them with one more digit.

## Numbers as computed

```
INPUTS
In-plane strain: 0.75 percent
Shear deformation potential: 9.2 eV
C11, C12 (rough): 166, 64 GPa
Temperature: 300 K
STRAIN
Ratio 2*C12/C11: 0.7711
Out-of-plane strain: -0.5783 percent
Out-of-plane minus in-plane: -1.3283 percent
Trace of strain: 0.9217 percent
In-plane stress: 1.355 GPa
Assumed Si-Ge mismatch: 4.2 percent
Buffer Ge fraction, rough: 0.18
VALLEYS
Twofold shift from average: -0.0815 eV
Same shift: -81.5 meV
Fourfold shift from average: +0.0407 eV
Fourfold minus twofold: 0.1222 eV
Twofold shift if thinning ignored: -0.0460 eV
BAND-MODEL TEST
Number of plane waves: 137
Valley position: 0.846 of Gamma-X
Model Xi_u: 8.31 eV
Largest error, unequal strains: 0.55 micro-eV
Largest shift in that test: 1662 micro-eV
Model splitting, full strain: 0.1107 eV
Linear prediction for it: 0.1104 eV
Nonlinear departure: +0.31 percent
NEGLECTED EFFECTS
Nonlinear change of lowering: +0.26 meV
Lowering change per 1 eV in Xi_u: 8.86 meV
Loss for 10 percent relaxation: 8.15 meV
Assumed volume coefficient: 2.0 eV
Volume shift of average: +18.4 meV
Thermal energy kT: 25.85 meV
Twofold occupation, unstrained: 33.3 percent
Twofold occupation, strained: 98.3 percent
Surface field: 0.5 MV/cm
Twofold confinement mass: 0.92 electron masses
Fourfold confinement mass: 0.19 electron masses
Twofold confinement energy: 109.8 meV
Fourfold confinement energy: 185.7 meV
Confinement splitting: 75.9 meV
Strain + confinement: 198.2 meV
```
